# Configurational entropy and stability of an equal-composition random alloy

## Question

A crystal has $N$ equivalent sites, $N$ even, occupied by $N/2$ atoms A and $N/2$ atoms B. Such sites, which either species may occupy, are called mixing sites. Atoms of one species are indistinguishable. The reference state is the two separated pure crystals. Pressure work is neglected, so energy and enthalpy are not distinguished.

**(a)** All arrangements are equally likely. Find the configurational entropy per site for large $N$, without Stirling's formula.

**(b)** Show that at 1000 K this entropy lowers the free energy by about 60 meV per mixing site. What is the figure per atom in (In,Ga)As, where In and Ga share the cation sites and As fills the others?

**(c)** Extend (a) to a fraction $x$ of A atoms, and find the composition of greatest entropy.

**(d)** Each site has $z$ neighbouring mixing sites. An unlike pair costs an energy $w$ above the mean of the two like pairs. Find the free energy of mixing of the random alloy and the temperature below which the equal composition is unstable. Evaluate both for $\Omega=zw=120$ meV.

**(e)** The cation sites form a face-centred cubic (fcc) lattice, $z=12$. Estimate how much of the entropy term is lost at 1000 K because unlike neighbours are avoided.

**(f)** In$_{0.5}$Ga$_{0.5}$As is grown on (001) InP. Size the effects of finite volume, of a 1% softening of all phonons, and of the substrate. Take rough lattice constants of 0.606, 0.565 and 0.587 nm for InAs, GaAs and InP, elastic constants $C_{11}=100$ GPa and $C_{12}=50$ GPa throughout, and a phonon quantum of 25 meV.

## Model answers

### (a) Counting the arrangements

An arrangement is fixed by choosing which $N/2$ sites hold A, so

$$W=\binom{N}{N/2}=\frac{N!}{[(N/2)!]^2}.$$

For 16 sites this gives 12870. Each separated pure crystal has one arrangement and no configurational entropy, so the entropy of mixing is $\Delta S=k\ln W$, with $k$ the Boltzmann constant.

To bound $W$, expand $(1+1)^N$:

$$2^N=\sum_{n=0}^{N}\binom{N}{n}.$$

Successive terms have the ratio

$$\binom{N}{n+1}\Big/\binom{N}{n}=\frac{N-n}{n+1},$$

which exceeds 1 when $n<(N-1)/2$. The terms therefore grow up to $n=N/2$ and fall afterwards, so $W$ is the largest of them. It cannot exceed the sum, and it cannot be smaller than the average of the $N+1$ terms:

$$\frac{2^N}{N+1}\le W\le 2^N .$$

Taking logarithms and dividing by $N$,

$$\ln 2-\frac{\ln(N+1)}{N}\le\frac{\ln W}{N}\le\ln 2 .$$

Since $\ln(N+1)/N\to0$, the entropy per site tends to

$$\frac{\Delta S}{N}=k\ln 2 .$$

For $N=100$, $(\ln W)/N=0.668$, between the bounds 0.647 and 0.693. For $N=10000$ it is 0.6927, already close to $\ln2=0.6931$.

### (b) The energy at 1000 K

At fixed temperature $\Delta F=\Delta H-T\Delta S$. The entropy contributes $-kT\ln2$ per site, and

$$kT\ln 2=(0.086173\ \text{meV/K})(1000\ \text{K})(0.693147)=59.7\ \text{meV}.$$

This is the required 60 meV, or 5.76 kJ per mole of mixing sites. It is a lowering of free energy, not heat released: in an ideal mixture $\Delta H=0$ and no heat appears.

In (In,Ga)As half of all atoms sit on mixing sites. The As sublattice has one arrangement and adds nothing, so the gain is $59.7/2=29.9$ meV per atom.

The result rests on complete randomness. If the atoms instead formed one prescribed ordered pattern, then $W=1$ and the whole gain would vanish, although the composition would be the same.

### (c) Other compositions

Let $m=Nx$ be the integer number of A atoms, with $0<x<1$, and $W=\binom{N}{m}$. Expand

$$1=[x+(1-x)]^N=\sum_{n=0}^{N}t_n,\qquad t_n=\binom{N}{n}x^n(1-x)^{N-n}.$$

The ratio of successive terms is

$$\frac{t_{n+1}}{t_n}=\frac{N-n}{n+1}\,\frac{x}{1-x}.$$

It is at least 1 when $(N-n)x\ge(n+1)(1-x)$. Cancelling $-nx$ on both sides leaves $Nx\ge n+1-x$, or $n+1\le m+x$. As $n+1$ and $m$ are integers and $x<1$, this means $n+1\le m$. The largest term is thus $t_m$, and as before

$$\frac1{N+1}\le W\,x^{m}(1-x)^{N-m}\le1 .$$

Take logarithms, divide by $N$ and let $N\to\infty$:

$$\frac{\Delta S}{Nk}=\sigma(x)=-x\ln x-(1-x)\ln(1-x).$$

Its derivatives are

$$\sigma'(x)=\ln\frac{1-x}{x},\qquad \sigma''(x)=-\frac{1}{x(1-x)}<0 .$$

The first vanishes at $x=1/2$, which is therefore the maximum, with $\sigma=\ln2$. At $x=0.25$, $\sigma=0.5623$, so the gain at 1000 K is $0.5623\times86.17=48.5$ meV per site. As $x\to0$ the entropy vanishes but its slope diverges: the first few foreign atoms gain the most entropy each.

### (d) Competition with the mixing enthalpy

Let the pair energies be $E_{AA}$, $E_{BB}$ and $E_{AB}=(E_{AA}+E_{BB})/2+w$. There are $z/2$ pairs per site, since each pair is shared by two sites. In a random alloy a pair is AA with probability $x^2$, BB with $(1-x)^2$ and unlike with $2x(1-x)$. Subtracting the energy of the separated crystals,

$$\frac{\Delta H}{N}=\frac z2\Big[(x^2-x)E_{AA}+\big((1-x)^2-(1-x)\big)E_{BB}+2x(1-x)E_{AB}\Big].$$

Both brackets multiplying the like-pair energies equal $-x(1-x)$. Hence

$$\frac{\Delta H}{N}=\frac z2x(1-x)\,[2E_{AB}-E_{AA}-E_{BB}]=zw\,x(1-x)=\Omega x(1-x),$$

and the free energy per site is

$$f(x)=\Omega x(1-x)-kT\sigma(x),\qquad f(1/2)=\frac{\Omega}{4}-kT\ln2 .$$

With $\Omega=120$ meV the enthalpy is 30.0 meV. Therefore

- at 1000 K, $f=30.0-59.7=-29.7$ meV;
- at 900 K, $f=30.0-53.8=-23.8$ meV;
- at 300 K, $f=30.0-17.9=+12.1$ meV.

The sign changes at $T=\Omega/(4k\ln2)=502$ K. A negative $f$ shows that the alloy is better than the pure crystals, but not that it is better than two alloys of different composition. That depends on the curvature,

$$f''(x)=-2\Omega+\frac{kT}{x(1-x)},\qquad f''(1/2)=-2\Omega+4kT .$$

If $f''(1/2)<0$, splitting into compositions $1/2\pm\delta$ with small $\delta$ changes the free energy by $f''\delta^2/2<0$, and the alloy is unstable. The limit is

$$T_c=\frac{\Omega}{2k}=\frac{120}{2\times0.086173}\ \text{K}=696\ \text{K}.$$

Because $1/[x(1-x)]\ge4$, above $T_c$ the curvature is positive at every composition and no splitting lowers $f$. Between 502 and 696 K the equal composition is unstable although $f<0$. These temperatures belong to the mean-field model, which keeps the arrangement random whatever the temperature. When the same pair model on the fcc lattice of (e) is allowed to develop short-range order, its critical temperature is only about 570 K, so the mean-field value is roughly 20% too high. They also assume that the separated parts do not strain each other.

### (e) Short-range order

Assign $s=+1$ to A and $s=-1$ to B. An unlike pair has $ss'=-1$, so the pair cost is $w(1-ss')/2$. The like-pair energies add only a constant at fixed composition. The Boltzmann weight of an arrangement is then proportional to

$$e^{KB},\qquad B=\sum_{\text{pairs}}ss',\qquad K=\frac{w}{2kT}.$$

Here $w=120/12=10$ meV and $K=10/(2\times86.17)=0.0580$. The composition may fluctuate about one half, which does not affect the entropy per site of a large crystal above its critical temperature.

Let $Z=\sum e^{KB}$ and let $c$ be the mean of $ss'$ for neighbours. There are $Nz/2$ pairs, so $d\ln Z/dK=\langle B\rangle=Nzc/2$. At $K=0$ all $2^N$ states count equally, giving

$$\frac{\ln Z}{N}=\ln2+\frac z2\int_0^Kc\,dK'.$$

With probabilities $p=e^{KB}/Z$, the entropy is $-k\langle\ln p\rangle=k(\ln Z-K\langle B\rangle)$. The loss per site relative to $k\ln2$ is therefore

$$\frac{\Delta S_{\rm loss}}{k}=\frac z2\left[Kc-\int_0^Kc\,dK'\right].$$

For small $K$, expand $\langle s_1s_2e^{KB}\rangle_0/\langle e^{KB}\rangle_0$, where the subscript denotes an average over random spins. An average survives only if every spin appears an even number of times.

- At first order, only the pair (1,2) itself survives and gives $K$.
- At second order, $\tfrac12K^2B^2$ must supply the pairs $(1,m)$ and $(m,2)$, with $m$ a common neighbour. The fcc lattice has four such $m$, and each product occurs in two orders, giving $\tfrac12K^2\cdot2\cdot4=4K^2$.
- The denominator is $1+O(K^2)$ and changes $c$ first at order $K^3$.

So $c=K+4K^2+O(K^3)$, and

$$\frac{\Delta S_{\rm loss}}{k}=6\left[K^2+4K^3-\frac{K^2}{2}-\frac{4K^3}{3}\right]+O(K^4)=3K^2+16K^3+O(K^4).$$

Multiplied by $kT$, the two terms are 0.87 and 0.27 meV, together 1.1 meV. A Monte Carlo simulation of the fcc lattice, which does not truncate the series, gives 1.30 meV. At half the coupling, the simulated $c=0.0330$ is about 2% above the series value 0.0324.

About 2% of the 59.7 meV is thus lost. The energy falls as well: the enthalpy per site is $(z/2)\,w(1-c)/2=(\Omega/4)(1-c)$, and the simulated $c=0.0784$ lowers it by $30.0\times0.0784=2.35$ meV. The last digit of $c$ is sampling noise: the converged value is 0.0782, which also gives 2.35 meV. The net change of free energy is $1.30-2.35=-1.05$ meV. It has to be negative, because equilibrium minimises the free energy over all distributions, the random one included.

### (f) Volume, phonons and substrate

**Finite volume.** A 10 nm cube of the alloy holds about 19,900 cation sites. The exact count $W$ then gives an entropy term only 0.022 meV per site below $kT\ln2$, which is negligible.

**Phonons.** A mode of quantum $\hbar\omega$ has the free energy $\hbar\omega/2+kT\ln(1-e^{-u})$, with $u=\hbar\omega/kT$. For small $u$, $\ln(1-e^{-u})\approx\ln u-u/2$. The last term cancels the zero-point energy and leaves $kT\ln u$. A cation and its anion have six modes, so a 1% softening changes the free energy by

$$6kT\ln0.99=6\times86.17\times(-0.01005)=-5.2\ \text{meV}$$

per mixing site. The full expression with a 25 meV quantum also gives $-5.2$ meV. This is a sensitivity, not a prediction: the shift on mixing has not been calculated here, and a stiffening would have the opposite sign.

**Substrate.** A film that keeps the in-plane lattice constant of InP has in-plane strain $\varepsilon=a_{\rm InP}/a-1$ and a free normal strain $\eta$. Its elastic energy density is

$$u_{\rm el}=\tfrac12C_{11}(2\varepsilon^2+\eta^2)+C_{12}(\varepsilon^2+2\varepsilon\eta).$$

Setting $\partial u_{\rm el}/\partial\eta=C_{11}\eta+2C_{12}\varepsilon=0$ gives $\eta=-2C_{12}\varepsilon/C_{11}$. On substitution, the $\eta^2$ term becomes $+2C_{12}^2\varepsilon^2/C_{11}$ and the cross term $-4C_{12}^2\varepsilon^2/C_{11}$, so

$$u_{\rm el}=M\varepsilon^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=100\ \text{GPa}.$$

The cubic cell contains four cations, so the energy per mixing site is $M\varepsilon^2a^3/4$. With 1 GPa nm³ $=6242$ meV:

- GaAs, $\varepsilon=+3.89\%$: about 43 meV;
- InAs, $\varepsilon=-3.14\%$: about 34 meV;
- the alloy, with the mean lattice constant, $\varepsilon=+0.26\%$: 0.2 meV.

Separated InAs and GaAs layers, both clamped to InP, would store 38.4 meV per site on average. Only this average is robust, to about 2 meV. With the elastic constants of each compound ($C_{11},C_{12}\approx119,53$ GPa for GaAs and $83,45$ GPa for InAs) the two values become 53 and 27 meV, with mean 40 meV, and at 3–4% strain nonlinear elasticity shifts each value by several meV. Measured from them instead of from free crystals, the alloy's free energy is lower by a further 38.2 meV. At 300 K, with $\Omega$ unchanged, $+12.1$ becomes $12.1-38.2=-26.1$ meV. The entropy itself is unchanged; what has changed is the cost of separation. As in (d), stability rests on the curvature. The term $M\varepsilon(x)^2a(x)^3/4$, with $a(x)$ linear in $x$, adds about $+306$ meV to $f''(1/2)$. At 300 K this turns $-240+103=-137$ meV into about $+169$ meV, and the curvature is then positive at every composition, so the clamped alloy is stable against separation into clamped layers.

**Comparison with real layers.** The parameters are rough typical values, and the entropy term is proportional to the temperature: at 900 K it is 53.8 meV. The pair model is a simplification too. In (In,Ga)As much of the mixing enthalpy comes from strain around bonds of unequal length, which is not a sum over neighbour pairs. Part (e) therefore describes the pair model, not the real alloy. In a relaxed valence-force-field (Keating) model the random alloy has a mixing enthalpy of about 34 meV per site, close to the 30 meV of (d), but its energy falls when unlike cation neighbours become more frequent. In that model unlike neighbours are preferred in the coherent alloy, the opposite of what (e) assumes. Of the effects sized in (e) and (f), clamping is the largest. It applies to layers parallel to the substrate that stay coherent with it. At a mismatch of 3–4%, the Matthews–Blakeslee estimate limits coherent pure InAs or GaAs on InP to a thickness of about 1–5 nm. Dislocations that relax the mismatch would remove part of the 38 meV and move the balance back towards the free-crystal values of (d). In that free-crystal limit the model makes the alloy unstable at 300 K against separation into strain-free crystals. It could still persist if the cations were too slow to separate. Strain can also preserve it: regions of different composition that keep a common lattice strain each other even without a substrate, and this energy opposes the separation.

The main values are collected in the numerical output below.

## Computed values

```
Boltzmann constant: 0.086173 meV/K
Temperature: 1000 K;  kT: 86.173 meV
ln 2: 0.693147;  entropy per site: 0.059731 meV/K
Free-energy gain kT ln 2: 59.73 meV per mixing site
Same gain: 5.763 kJ/mol of sites
Same gain per atom of (In,Ga)As: 29.87 meV
Arrangements of 8 A and 8 B on 16 sites: 12870
N = 16: (ln W)/N = 0.591416, lower bound 0.516071
N = 100: (ln W)/N = 0.667838, lower bound 0.646996
N = 1000: (ln W)/N = 0.689467, lower bound 0.686238
N = 10000: (ln W)/N = 0.692664, lower bound 0.692226
Entropy at x = 0.25: 0.562335 k per site
Interaction parameter: 120 meV;  w: 10.0 meV
Mixing enthalpy at x = 0.5: 30.00 meV per site
Enthalpy from random fcc samples: 30.01 meV
1000 K: T*S = 59.73 meV, Delta F = -29.73 meV per site
900 K: T*S = 53.76 meV, Delta F = -23.76 meV per site
300 K: T*S = 17.92 meV, Delta F = +12.08 meV per site
Delta F is zero at: 502 K
Mean-field critical temperature: 696 K
Critical temperature from finite differences: 696 K
Coupling K at 1000 K: 0.05802
Correlation c at K/2, Monte Carlo: 0.0330
Correlation c at K/2, series: 0.0324
Correlation c at K, Monte Carlo: 0.0784
Short-range order, loss of T*S: 1.30 meV per site
Same loss, leading order in K: 0.87 meV per site
Short-range order, energy change: -2.35 meV per site
Short-range order, net change of F: -1.05 meV per site
Cation sites in a 10 nm cube: 19928
Finite-size loss of T*S in the cube: 0.022 meV per site
Phonon quantum: 25 meV
F change for 1% phonon softening: -5.23 meV per site
Lattice constants InAs, GaAs, InP: 0.606, 0.565, 0.587 nm
C11, C12, biaxial modulus M: 100, 50, 100 GPa
Strain InAs, GaAs, alloy on InP: -3.14, +3.89, +0.26 %
Strain energy of the alloy on InP: 0.21 meV per site
Strain energy of clamped InAs + GaAs: 38.40 meV per site
Clamping shifts Delta F by: -38.20 meV
```
